\section*{Redox cycling at a platinum nano-array: finding the true gap and $D$}

\subsection*{Model}

Flush platinum bands of width $w$ and gap $g$ lie on an insulating plane. Even-numbered bands are generators, odd-numbered bands collectors. Premises:
\begin{itemize}
\item steady diffusion, no convection or migration, unbounded solution above the plane;
\item equal diffusion coefficient $D$ for O and R, total concentration $c$ far from the array;
\item complete conversion R $\to$ O at generators and O $\to$ R at collectors;
\item each of the $N$ generator--collector pairs, of length $l$, carries the current of a pair in an infinite array of infinitely long bands.
\end{itemize}
The sum $c_O+c_R$ is harmonic and bounded and has no flux through the plane, so it equals $c$ everywhere. Hence $c_O=c$ at generators and $c_O=0$ at collectors.

\subsection*{Current by conformal mapping}

Let $p=w+g$ be the distance between centres of neighbouring bands. By symmetry no flux crosses the lines $x=0$ (generator centre) and $x=p$ (collector centre). Write $z=x+iy$. The half-strip $0<x<p$, $y>0$ goes to the upper half-plane by
\begin{equation}
t=-\cos\frac{\pi z}{p}.
\end{equation}
With
\begin{equation}
k=\sin\frac{\pi w}{2p},\qquad k'=\sqrt{1-k^2}=\cos\frac{\pi w}{2p},
\end{equation}
the half-bands become $[-1,-k']$ and $[k',1]$. The rest of the real axis is insulating. A second map,
\begin{equation}
\zeta=\int_0^t\frac{ds}{\sqrt{(k'^2-s^2)(1-s^2)}},
\end{equation}
gives a rectangle with the electrodes as its vertical sides. $K$ is the complete elliptic integral of the first kind, written with the modulus as argument. The sides follow from
\begin{equation}
\int_0^{k'}\frac{ds}{\sqrt{(k'^2-s^2)(1-s^2)}}=K(k'),\qquad
\int_{k'}^1\frac{ds}{\sqrt{(s^2-k'^2)(1-s^2)}}=K(k).
\end{equation}
The width is twice $K(k')$, the height is $K(k)$. In the rectangle $c_O$ is linear, and the total flux is unchanged by the map: $\tfrac12\,Dc\,K(k)/K(k')$ per unit length. A generator feeds two such cells, so a pair carries $nFDcl\,K(k)/K(k')$, and the array
\begin{equation}
I=I_0\,\varphi(\theta),\qquad I_0=nFDclN,\qquad \varphi=\frac{K(k)}{K(k')},\qquad \theta=\frac{w}{p}.
\end{equation}
For $w=g$, $k=k'$ and $I=I_0$ at any scale.

\subsection*{Problem}

Three arrays are drawn with $w=g=d$. Fabrication widens every band by the same unknown $b$ and leaves the centres in place: $w=d+b$, $g=d-b$, $d=p/2$. All arrays have $N=100$ pairs, $l=100$ $\mu$m, and the same solution with $n=1$, $c=1.00$ mol\,m$^{-3}$. The readings are made for this exercise and rounded to whole nanoamperes.

\begin{center}
\begin{tabular}{ccc}
array & $d$ / nm & $I$ / nA\\ \hline
1 & 100 & 732\\
2 & 1000 & 697\\
3 & 200 & 714
\end{tabular}
\end{center}

Each current has an independent relative standard deviation $\varepsilon=0.4$\,\%. The common $c$ has a relative standard deviation $u_c=1$\,\%, independent of the current errors. Find $b$, the true gap of array 1, and $D$ from arrays 1 and 2. Test the model on array 3.

\subsection*{Sensitivity}

Let $E$ be the complete elliptic integral of the second kind. From $dK/dk=(E-k'^2K)/(kk'^2)$ and its counterpart for $k'$,
\begin{equation}
\frac{d\varphi}{dk}=\frac{E(k)K(k')+E(k')K(k)-K(k)K(k')}{k\,k'^2K(k')^2}
=\frac{\pi}{2k\,k'^2K(k')^2},
\end{equation}
the last step by Legendre's relation. With $dk/d\theta=\pi k'/2$,
\begin{equation}
S(\theta)=\frac{d\ln\varphi}{d\theta}=\frac{\pi^2}{4kk'K(k)K(k')},\qquad
q_j=\frac{\partial\ln I_j}{\partial b}=\frac{S(\theta_j)}{p_j}.
\end{equation}

\subsection*{Inversion}

The ratio of the currents removes $I_0$:
\begin{equation}
\frac{I_1}{I_2}=\frac{\varphi(\tfrac12+b/p_1)}{\varphi(\tfrac12+b/p_2)}.
\end{equation}

\textbf{Sign.} $\varphi$ increases with $\theta$ and $p_1<p_2$, so a ratio above 1 requires $b>0$.

\textbf{One root.} $K(k)=(\pi/2)/\mathrm{AGM}(1,k')$, and the arithmetic--geometric mean is at least $\sqrt{k'}$. Hence $K(k)\le\pi/(2\sqrt{k'})$, likewise $K(k')\le\pi/(2\sqrt{k})$, and with $kk'\le\frac12$
\begin{equation}
S\ge\frac{1}{\sqrt{kk'}}\ge\sqrt2.
\end{equation}
Since $K\ge\pi/2$, also $S\le1/(kk')=2/\sin\pi\theta$. For $0<b<d_1$ this gives $S(\theta_2)<4$. As $p_2=10\,p_1$, $q_1>q_2$ throughout, and the ratio rises strictly with $b$. There is at most one root.

\textbf{Start value.} Exchanging $w$ and $g$ exchanges $k$ and $k'$, so $\ln\varphi$ is odd about $\theta=\frac12$ and has no quadratic term there. To that order
\begin{equation}
b\approx\frac{\ln(I_1/I_2)}{S(\frac12)\,(1/p_1-1/p_2)},\qquad S(\tfrac12)=\frac12\left[\frac{\pi}{K(1/\sqrt2)}\right]^2=1.436,
\end{equation}
which gives 7.58 nm. The numerical root of the full ratio is
\begin{equation}
b=7.57\ \mathrm{nm},\qquad g_1=d_1-b=92.4\ \mathrm{nm}.
\end{equation}
Array 2 then has $\varphi_2=1.0055$, and
\begin{equation}
D=\frac{I_2}{nFclN\varphi_2}=718\ \mu\mathrm{m^2\,s^{-1}}.
\end{equation}

\subsection*{Errors}

Let $e_j=\delta\ln I_j$ be small relative errors of the readings. To first order $e_j=\delta\ln I_0+q_j\,\delta b$ for $j=1,2$. Solving,
\begin{equation}
\delta b=\frac{e_1-e_2}{q_1-q_2},\qquad
\delta\ln I_0=\frac{q_1e_2-q_2e_1}{q_1-q_2}.
\end{equation}
For independent errors, and with $D\propto I_0/c$,
\begin{equation}
\sigma_b=\frac{\sqrt2\,\varepsilon}{q_1-q_2},\qquad
\left(\frac{\sigma_D}{D}\right)^2=\varepsilon^2\,\frac{q_1^2+q_2^2}{(q_1-q_2)^2}+u_c^2.
\end{equation}
The error of $c$ is common to both currents and cancels from $b$.

At the root, $q_1=0.721$ and $q_2=0.0718$ \% per nm. Therefore
\begin{align}
b&=7.6\pm0.9\ \mathrm{nm},\\
g_1&=92.4\pm0.9\ \mathrm{nm},\\
D&=718\pm8\ \mu\mathrm{m^2\,s^{-1}}.
\end{align}
Two arrays with $q_1=q_2$, such as two copies of one layout, cannot separate $b$ from $D$: the denominators vanish.

\subsection*{Test on array 3}

The inferred values predict $I_0\varphi_3=712.3$ nA. Let $\rho=\ln[I_3/(I_0\varphi_3)]$. Inserting $\delta b$ and $\delta\ln I_0$,
\begin{equation}
\delta\rho=e_3-\lambda e_1-(1-\lambda)e_2,\qquad \lambda=\frac{q_3-q_2}{q_1-q_2},
\end{equation}
\begin{equation}
\sigma_\rho=\varepsilon\sqrt{1+\lambda^2+(1-\lambda)^2}.
\end{equation}
Result: $\rho=0.23$\,\%, $\sigma_\rho=0.49$\,\%. The residual is smaller than its standard deviation, so the third reading is consistent with one common $b$ and one $D$.